**Magnetic anisotropy from the torque at 45 degrees**

The program compares the anisotropy A = F(90°) − F(0) with the slope T = dF/dθ at 45°, where F is the electronic free energy and θ is the angle of the magnetization from the interface normal. For F(θ) = F(0) + Σ Kₙ sin²ⁿθ, it asserts that the slope weights Kₙ by n/2ⁿ⁻¹, so the error is −K₃/4 when the series ends at sin⁶θ. Spin-2 and spin-3 coherent states test the two finite-series cases through a commutator torque. For a metallic d-orbital monolayer, the program asserts agreement of the spin-orbit torque with finite differences of F, with the exchange torque in a fixed spin frame, and with a series built from energies alone. It also asserts that the weak-coupling error grows with an exponent within one of six; the output gives 5.92. At a spin-orbit constant of 50 meV, A is 2.136538 meV per atom and the torque is 2.136691 meV per atom. At 400 meV the difference reaches 2.7 meV per atom, about 6% of A. The printed estimate for orbital polarization exceeds A at 50 meV, so the example tests the method and does not predict a material's anisotropy.

## Program and output

```python
# Result under test: for F(theta) = F(0) + sum_n K_n sin(theta)^(2n), the torque
# T = dF/dtheta at 45 degrees equals the anisotropy A = F(90 deg) - F(0) when the
# series ends at sin^4, and equals A - K_3/4 when it ends at sin^6.
# In general T(45 deg) = sum_n n/2^(n-1) K_n.
# theta: angle of magnetization from the interface normal; F: electronic free energy;
# xi: spin-orbit constant; L: orbital momentum (hbar = 1); s: spin 1/2 operators;
# torque operator: derivative of the spin-orbit term in a spin frame tied to m.
# Energies are in eV inside the program and printed mostly in meV per atom.
import numpy as np
import sympy as sp
from math import comb
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit


def angular_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    minus = plus.conj().T
    return np.array([(plus + minus) / 2, (plus - minus) / 2j, np.diag(m)])


# ---------- angular theorem, symbolic ----------
x = sp.symbols("x", real=True)


def symbolic_torque(n, angle):
    return sp.diff(sp.sin(x) ** (2 * n), x).subs(x, angle)


weights = [sp.simplify(symbolic_torque(n, sp.pi / 4)) for n in range(1, 7)]
assert all(w == sp.Rational(n, 2 ** (n - 1)) for n, w in enumerate(weights, 1))
three_angle = [sp.simplify(4 * (symbolic_torque(n, sp.pi / 6)
               + symbolic_torque(n, sp.pi / 3)) / (3 * sp.sqrt(3))
               - symbolic_torque(n, sp.pi / 4) / 3) for n in range(1, 6)]
assert three_angle[:4] == [1, 1, 1, 1] and three_angle[4] != 1


# ---------- finite series realized by spin coherent states ----------
def coherent_test(spin):
    S = angular_matrices(spin)
    up3 = np.linalg.matrix_power(S[0] + 1j * S[1], 3)
    ladder = up3 + up3.conj().T
    threefold = 0.1 * (S[2] @ ladder + ladder @ S[2]) / 4
    axial = sum(c * np.linalg.matrix_power(S[2], p)
                for c, p in ((-1.0, 2), (0.2, 4), (0.05, 6)))

    def energy_torque(theta, sign):
        H = axial + sign * threefold      # sign -1 is the azimuth turned by 180 degrees
        state = expm(-1j * theta * S[1])[:, 0]
        torque_operator = 1j * (S[1] @ H - H @ S[1])
        return np.array([np.vdot(state, H @ state).real,
                         np.vdot(state, torque_operator @ state).real])

    def averaged(theta):
        return (energy_torque(theta, 1) + energy_torque(theta, -1)) / 2

    angles = np.array([0, np.pi / 6, np.pi / 3, np.pi / 2])
    energies = [averaged(t)[0] for t in angles]
    K = np.linalg.solve(np.vander(np.sin(angles) ** 2, increasing=True), energies)
    A = energies[-1] - energies[0]
    gap = averaged(np.pi / 4)[1] - A
    single = (energy_torque(np.pi / 4, 1)[1]
              - energy_torque(np.pi / 2, 1)[0] + energy_torque(0, 1)[0])
    return A, K[3], gap, single


spin2, spin3 = coherent_test(2), coherent_test(3)
assert abs(spin2[2]) < 1e-9
assert abs(spin3[1]) > 1e-2 and abs(spin3[2] + spin3[1] / 4) < 1e-9
assert abs(spin3[3] - spin3[2]) > 1e-3     # one azimuth alone is spoiled

# ---------- metallic interface layer ----------
eV = const.e
spacing = 0.29e-9
xi0, exchange, electrons, temperature = 0.05, 2.5, 7.0, 300.0
dd_sigma, dd_pi, dd_delta, shift_z2 = -0.40, 0.20, -0.02, 0.50
kT = const.k * temperature / eV
s = angular_matrices(0.5)
r = 1 / np.sqrt(2)
# columns: xy, yz, zx, x2-y2, 3z2-r2; rows: m = 2, 1, 0, -1, -2
to_real = np.array([[-1j * r, 0, 0, r, 0], [0, 1j * r, -r, 0, 0], [0, 0, 0, 0, 1],
                    [0, 1j * r, r, 0, 0], [1j * r, 0, 0, r, 0]])
L = np.array([to_real.conj().T @ M @ to_real for M in angular_matrices(2)])
assert np.allclose(to_real.conj().T @ to_real, np.eye(5))
assert np.max(np.abs(L.real)) < 1e-12


def bond(direction):
    # projectors on |m| = 0, 1, 2 about the bond, built from (L.direction)^2
    M2 = np.linalg.matrix_power(np.tensordot(direction, L, 1), 2)
    one = np.eye(5)
    return (dd_sigma * (one - M2) @ (4 * one - M2) / 4
            + dd_pi * M2 @ (4 * one - M2) / 3 + dd_delta * M2 @ (M2 - one) / 12)


def band_matrices(n, full=False):
    k = (np.arange(-n if full else 0, n) + 0.5) * np.pi / n
    kx, ky = [q.ravel() for q in np.meshgrid(k, k, indexing="ij")]
    H = np.zeros((kx.size, 5, 5), complex) + np.diag([0, 0, 0, 0, shift_z2])
    far = 2 ** -2.5                       # hopping falls as distance^-5
    for bx, by, scale in ((1, 0, 1), (0, 1, 1), (1, 1, far), (1, -1, far)):
        direction = np.array([bx, by, 0]) / np.hypot(bx, by)
        phase = 2 * scale * np.cos(kx * bx + ky * by)
        H += phase[:, None, None] * bond(direction)
    return np.kron(H, np.eye(2)[None])


def axes(theta, phi=0.0):
    ct, st, cp, sn = np.cos(theta), np.sin(theta), np.cos(phi), np.sin(phi)
    return np.array([[ct * cp, ct * sn, -st], [-sn, cp, 0], [st * cp, st * sn, ct]])


def occupy(H):
    levels, vectors = np.linalg.eigh(H)

    def excess(mu):
        return expit((mu - levels) / kT).sum(axis=1).mean() - electrons

    mu = brentq(excess, levels.min() - 1, levels.max() + 1, xtol=1e-15)
    f = expit((mu - levels) / kT)
    omega = -kT * np.logaddexp(0, (mu - levels) / kT).sum(axis=1).mean()
    rho = ((vectors * f[:, None, :]) @ vectors.conj().transpose(0, 2, 1)).mean(axis=0)
    return omega + mu * electrons, rho, (f * levels).sum(axis=1).mean()


def trace(rho, operator):
    return np.trace(rho @ operator).real


def layer(bands, theta, xi=xi0, phi=0.0):
    e = axes(theta, phi)
    Le = np.tensordot(e, L, 1)
    spin_orbit = xi * sum(np.kron(Le[i], s[i]) for i in range(3))
    torque_operator = xi * (np.kron(Le[0], s[2]) - np.kron(Le[2], s[0]))
    F, rho, band_sum = occupy(bands + spin_orbit - exchange * np.kron(np.eye(5), s[2]))
    return {"F": F, "T": trace(rho, torque_operator), "E": band_sum, "rho": rho,
            "orbital": trace(rho, np.kron(Le[2], np.eye(2)))}


def compare(bands, xi=xi0):
    A = layer(bands, np.pi / 2, xi)["F"] - layer(bands, 0, xi)["F"]
    T = layer(bands, np.pi / 4, xi)["T"]
    return A, T, T - A


mesh = 40
bands = band_matrices(mesh)
quarter = np.pi / 4
mid = layer(bands, quarter)

# operator torque against the slope of the free energy
h = 0.02
around = [layer(bands, quarter + j * h) for j in (-2, -1, 1, 2)]


def slope(key):
    v = [a[key] for a in around]
    return (v[0] - 8 * v[1] + 8 * v[2] - v[3]) / (12 * h)


slope_F, slope_E = slope("F"), slope("E")
assert abs(slope_F - mid["T"]) < 1e-8     # finite-difference truncation, eV
assert abs(slope_E - mid["T"]) > 10 * abs(slope_F - mid["T"])

# same torque from the exchange term in a spin frame fixed in space
frame = axes(quarter)
fixed_H = xi0 * sum(np.kron(L[i], s[i]) for i in range(3))
fixed_H = fixed_H - exchange * np.kron(np.eye(5), np.tensordot(frame[2], s, 1))
fixed_rho = occupy(bands + fixed_H)[1]
exchange_torque = -exchange * trace(fixed_rho, np.kron(np.eye(5),
                                    np.tensordot(frame[0], s, 1)))
assert abs(exchange_torque - mid["T"]) < 1e-10

# angular series from energies alone
order = 12
grid = np.arange(order + 1) * np.pi / (2 * order)
samples = [layer(bands, t) for t in grid]
free = np.array([p["F"] for p in samples])
harmonics = np.linalg.solve(np.cos(2 * np.outer(grid, np.arange(order + 1))),
                            free - free[0])
K = np.array([sum(harmonics[n] * (-4.0) ** p * n / (n + p) * comb(n + p, 2 * p)
                  for n in range(p, order + 1)) for p in range(1, order + 1)])
A0 = free[-1] - free[0]
gap0 = mid["T"] - A0
powers = np.arange(1, order + 1)
series_gap = np.sum((powers / 2.0 ** (powers - 1) - 1) * K)
# allowance: rounding plus the derivative of the omitted harmonics
allowance = 1e-10 + 60 * np.max(np.abs(harmonics[-2:]))
assert abs(series_gap - gap0) < allowance
A_three = (4 * (layer(bands, np.pi / 6)["T"] + layer(bands, np.pi / 3)["T"])
           / (3 * np.sqrt(3)) - mid["T"] / 3)

# sixth-order growth of the error with spin-orbit strength
weak = [compare(bands, value) for value in (0.008, 0.016)]
exponent = np.log2(abs(weak[1][2] / weak[0][2]))
assert abs(exponent - 6) < 1              # higher orders remain at finite xi
strong = [(value, compare(bands, value)) for value in (0.1, 0.2, 0.4)]

# full Brillouin zone: symmetry reduction, evenness, in-plane anisotropy
whole = band_matrices(mesh, full=True)
check = layer(whole, 0.6)
assert abs(check["F"] - layer(bands, 0.6)["F"]) < 1e-11
assert abs(check["F"] - layer(whole, np.pi - 0.6)["F"]) < 1e-11
in_plane = layer(whole, np.pi / 2, phi=quarter)["F"] - free[-1]
fine = compare(band_matrices(56))

# rough estimates for neglected effects, without self-consistent response
moment = trace(samples[0]["rho"], np.kron(np.eye(5), 2 * s[2]))
radius = 200
i, j = np.meshgrid(np.arange(-radius, radius + 1), np.arange(-radius, radius + 1))
distance = np.hypot(i, j)
inside = (distance > 0) & (distance <= radius)
lattice_sum = np.sum(distance[inside] ** -3.0) + 2 * np.pi / radius
mu_B = const.physical_constants["Bohr magneton"][0]
dipole_unit = const.mu_0 * (moment * mu_B) ** 2 / (4 * np.pi * spacing ** 3) / eV
dipolar = -0.75 * lattice_sum * dipole_unit
racah, hubbard, curie = 0.1, 1.0, 1000.0
orbital0, orbital90 = samples[0]["orbital"], samples[-1]["orbital"]
polarization = racah * (orbital0 ** 2 - orbital90 ** 2) / 2
reference = np.diag(layer(bands, 0, 0.0)["rho"]).real
relaxation = max(hubbard / 2 * np.sum((np.diag(p["rho"]).real - reference) ** 2)
                 for p in (samples[0], samples[-1]))
thermal = 1 - (temperature / curie) ** 1.5  # cube of reduced magnetization
areal = eV / spacing ** 2 * 1e3             # eV per atom to mJ/m2

print("torque weights of K1..K6 at 45 deg:", *weights)
print("three-angle weights of K1..K5:", *three_angle)
print(f"spin 2: A = {spin2[0]:.6f}, T45 - A = {spin2[2]:.1e} (model units)")
print(f"spin 3: A = {spin3[0]:.6f}, K3 = {spin3[1]:.6f} (model units)")
print(f"spin 3: T45 - A = {spin3[2]:.6f}, one azimuth only {spin3[3]:.6f}")
print(f"spacing {spacing*1e9:.2f} nm, xi {xi0*1e3:.0f} meV, exchange {exchange:.1f} eV")
print(f"d electrons {electrons:.0f}, T {temperature:.0f} K, kT {kT*1e3:.3f} meV")
print(f"dd sigma, pi, delta: {dd_sigma:.2f}, {dd_pi:.2f}, {dd_delta:.2f} eV")
print(f"shift of 3z2-r2 orbital: {shift_z2:.2f} eV; full k mesh {2*mesh} x {2*mesh}")
print(f"spin moment: {moment:.4f} Bohr magnetons per atom")
print(f"A from free energies: {A0*1e3:.6f} meV/atom = {A0*areal:.4f} mJ/m2")
print(f"T at 45 deg: {mid['T']*1e3:.6f} meV/atom = {mid['T']*areal:.4f} mJ/m2")
print(f"T45 - A: {gap0*1e3:.6f} meV/atom, {100*gap0/A0:.4f} percent of A")
for n in range(5):
    print(f"K{n+1}: {K[n]*1e3:.6f} meV/atom")
print(f"-K3/4: {-K[2]*250:.6f} meV/atom; -K4/2: {-K[3]*500:.6f} meV/atom")
print(f"error from whole energy series: {series_gap*1e3:.6f} meV/atom")
print(f"three-angle A: {A_three*1e3:.6f} meV/atom")
print(f"slope of F at 45 deg: {slope_F*1e3:.6f} meV/atom")
print(f"slope of band-energy sum at 45 deg: {slope_E*1e3:.6f} meV/atom")
print(f"torque from exchange term: {exchange_torque*1e3:.6f} meV/atom")
print(f"error exponent in xi between 8 and 16 meV: {exponent:.3f}")
for value, (A, T, gap) in strong:
    print(f"xi {value*1e3:.0f} meV: A {A*1e3:.4f}, T45 {T*1e3:.4f}, "
          f"T45-A {gap*1e3:.4f} meV/atom")
print(f"112 x 112 mesh: A {fine[0]*1e3:.6f}, T45 {fine[1]*1e3:.6f} meV/atom")
print(f"dipolar lattice sum: {lattice_sum:.4f}")
print(f"dipolar shape term in A: {dipolar*1e3:.4f} meV/atom")
print(f"orbital moment at 0 and 90 deg: {orbital0:.4f}, {orbital90:.4f} hbar")
print(f"orbital polarization at fixed moments (B = {racah:.1f} eV, rough): "
      f"{polarization*1e3:.4f} meV/atom")
print(f"density relaxation, occupations only (U = {hubbard:.0f} eV, rough): "
      f"{relaxation*1e3:.5f} meV/atom")
print(f"in-plane F(phi=45 deg) - F(phi=0): {in_plane*1e3:.5f} meV/atom")
print(f"thermal factor on K1 (Curie {curie:.0f} K, rough): {thermal:.3f}")
print("done: every assertion held")
```

It prints:

```
torque weights of K1..K6 at 45 deg: 1 1 3/4 1/2 5/16 3/16
three-angle weights of K1..K5: 1 1 1 1 185/192
spin 2: A = -2.475000, T45 - A = 4.4e-16 (model units)
spin 3: A = -42.187500, K3 = -0.562500 (model units)
spin 3: T45 - A = 0.140625, one azimuth only 1.265625
spacing 0.29 nm, xi 50 meV, exchange 2.5 eV
d electrons 7, T 300 K, kT 25.852 meV
dd sigma, pi, delta: -0.40, 0.20, -0.02 eV
shift of 3z2-r2 orbital: 0.50 eV; full k mesh 80 x 80
spin moment: 2.9980 Bohr magnetons per atom
A from free energies: 2.136538 meV/atom = 4.0703 mJ/m2
T at 45 deg: 2.136691 meV/atom = 4.0706 mJ/m2
T45 - A: 0.000153 meV/atom, 0.0071 percent of A
K1: 2.131815 meV/atom
K2: 0.005395 meV/atom
K3: -0.000700 meV/atom
K4: -0.000012 meV/atom
K5: 0.000032 meV/atom
-K3/4: 0.000175 meV/atom; -K4/2: 0.000006 meV/atom
error from whole energy series: 0.000153 meV/atom
three-angle A: 2.136536 meV/atom
slope of F at 45 deg: 2.136690 meV/atom
slope of band-energy sum at 45 deg: 2.553271 meV/atom
torque from exchange term: 2.136691 meV/atom
error exponent in xi between 8 and 16 meV: 5.920
xi 100 meV: A 7.5531, T45 7.5604, T45-A 0.0073 meV/atom
xi 200 meV: A 22.0963, T45 22.3506, T45-A 0.2544 meV/atom
xi 400 meV: A 45.6981, T45 48.4161, T45-A 2.7180 meV/atom
112 x 112 mesh: A 2.136523, T45 2.136676 meV/atom
dipolar lattice sum: 9.0336
dipolar shape term in A: -0.1340 meV/atom
orbital moment at 0 and 90 deg: 0.3550, 0.2148 hbar
orbital polarization at fixed moments (B = 0.1 eV, rough): 3.9956 meV/atom
density relaxation, occupations only (U = 1 eV, rough): 0.01118 meV/atom
in-plane F(phi=45 deg) - F(phi=0): 0.00334 meV/atom
thermal factor on K1 (Curie 1000 K, rough): 0.836
done: every assertion held
```
